# Leaky modes of a silicon slab: Newton iteration and flux balance: test program

```python
# Result under test: the leaky mode of a silicon slab above oxide and a silicon
# substrate is a zero of an outgoing-wave mismatch F(N), and its attenuation
# alpha = 2 K0 Im N equals flux through a plane / forward power above that plane.
# N: complex effective index; K0: vacuum wavenumber (1/nm); lengths in nm.
# Fields vary as exp(i K0 N z - i omega t); x points down into the substrate.
# TE uses E_y with weight 1; TM uses H_y with weight n^2.
import cmath
import math
import numpy as np
import mpmath
from scipy.optimize import brentq
from scipy.special import hankel1

WAVELENGTH = 1550.0
K0 = 2 * math.pi / WAVELENGTH
N_SI, N_OX, FILM = 3.48, 1.44, 220.0
DB_CM = 1e7 * 10 / math.log(10)      # converts 1/nm to dB/cm
NODES, WEIGHTS = np.polynomial.legendre.leggauss(140)


def weight(n, pol):
    return n * n if pol == "TM" else 1.0


def mismatch(N, pol, box, film=FILM, n_film=N_SI, n_sub=N_SI,
             lib=cmath, back=0, branch="outgoing"):
    """Boundary mismatch at the substrate and its derivative in N."""
    g = K0 * lib.sqrt(N * N - N_OX**2)
    p = weight(N_OX, pol)
    f, s = 1, g / p
    df, ds = 0, K0 * K0 * N / (g * p)
    for n, t in ((n_film, film), (N_OX, box)):
        p = weight(n, pol)
        w = K0 * K0 * (n * n - N * N)
        dw = -2 * K0 * K0 * N
        q = lib.sqrt(w)
        c, sn = lib.cos(q * t), lib.sin(q * t) / q
        dc, dsn = -t * sn / 2 * dw, (t * c - sn) / (2 * w) * dw
        f_new = c * f + p * sn * s
        s_new = -w * sn * f / p + c * s
        df_new = dc * f + c * df + p * (dsn * s + sn * ds)
        ds_new = (-(dw * sn * f + w * dsn * f + w * sn * df) / p
                  + dc * s + c * ds)
        f, s, df, ds = f_new, s_new, df_new, ds_new
    if branch == "decaying":
        ks = 1j * K0 * lib.sqrt(N * N - n_sub**2)
    else:
        ks = K0 * lib.sqrt(n_sub**2 - N * N)
        if branch == "incoming":
            ks = -ks
    y = 1j * ks / weight(n_sub, pol) * (1 - back) / (1 + back)
    dy = y * (-K0 * K0 * N / ks) / ks
    return s - y * f, ds - dy * f - y * df


def newton(start, pol, box, tol=1e-13, **options):
    N, steps = start, []
    for _ in range(40):
        F, dF = mismatch(N, pol, box, **options)
        step = F / dF
        N = N - step
        steps.append(float(abs(step)))
        if steps[-1] < tol:
            return N, steps
    raise RuntimeError("Newton did not converge")


def bound_index(pol, film=FILM):
    """Real index of the film in unlimited oxide, used as starting value."""
    def even_condition(N):
        kap = K0 * math.sqrt(N_SI**2 - N * N)
        g = K0 * math.sqrt(N * N - N_OX**2)
        return (kap * math.sin(kap * film / 2) / weight(N_SI, pol)
                - g * math.cos(kap * film / 2) / weight(N_OX, pol))
    return brentq(even_condition, N_OX + 1e-9, N_SI - 1e-9, xtol=1e-15)


def power_balance(N, pol, box, depth=0.0):
    """Flux/power (1/nm) for cuts at film bottom, oxide bottom and depth."""
    N = complex(N)
    ps = weight(N_SI, pol)
    ks = K0 * cmath.sqrt(N_SI**2 - N * N)
    f, s = 1.0 + 0j, 1j * ks / ps
    flux_sub = (f.conjugate() * s).imag
    powers, fluxes = [], []
    for n, t in ((N_OX, box), (N_SI, FILM)):
        p = weight(n, pol)
        q = K0 * cmath.sqrt(n * n - N * N)
        x = (NODES + 1) * t / 2
        profile = f * np.cos(q * x) - p * s * np.sin(q * x) / q
        powers.append(np.sum(WEIGHTS * abs(profile)**2) * t / 2 / p)
        c, sn = cmath.cos(q * t), cmath.sin(q * t)
        f, s = f * c - p * s * sn / q, s * c + q * sn * f / p
        fluxes.append((f.conjugate() * s).imag)
    g = K0 * cmath.sqrt(N * N - N_OX**2)
    cover = abs(f)**2 / (2 * g.real * weight(N_OX, pol))
    beta = K0 * N.real
    upper = cover + powers[1]
    total = upper + powers[0]
    x = (NODES + 1) * depth / 2
    sub = np.sum(WEIGHTS * abs(np.exp(1j * ks * x))**2) * depth / 2 / ps
    end = cmath.exp(1j * ks * depth)
    flux_deep = (end.conjugate() * 1j * ks * end / ps).imag
    return (fluxes[0] / (beta * upper), flux_sub / (beta * total),
            flux_deep / (beta * (total + sub)), (total + sub) / total)


def thick_oxide_loss(N, pol, box):
    pf, po = weight(N_SI, pol), weight(N_OX, pol)
    kap = K0 * math.sqrt(N_SI**2 - N * N)
    g = K0 * math.sqrt(N * N - N_OX**2)
    q, s = g / po, kap / pf
    r = q * q + s * s
    W = (FILM / 2 + q * s / (kap * r)) / pf + s * s / (r * g * po)
    return 4 * q * q * s**3 * math.exp(-2 * g * box) / (K0 * N * r * r * W)


def chebyshev(m):
    x = np.cos(np.pi * np.arange(m + 1) / m)
    c = np.ones(m + 1)
    c[0] = c[-1] = 2
    c *= (-1.0)**np.arange(m + 1)
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(m + 1))
    return D - np.diag(D.sum(axis=1))


def rotated_coordinate_index(pol, box, target):
    """Eigenvalue road: no transfer matrix, root search or outgoing formula."""
    regions = ((N_OX, 3000.0, 1, 30), (N_SI, FILM, 1, 16),
               (N_OX, box, 1, 26), (N_SI, 2500.0, cmath.exp(0.5j), 46))
    size = sum(r[3] + 1 for r in regions)
    A, B = np.zeros((size, size), complex), np.zeros((size, size), complex)
    blocks, first = [], 0
    for n, length, turn, m in regions:
        D = -2 / (K0 * length * turn) * chebyshev(m)
        sl = slice(first, first + m + 1)
        A[sl, sl] = D @ D + n * n * np.eye(m + 1)
        B[sl, sl] = np.eye(m + 1)
        blocks.append((sl, D, weight(n, pol)))
        first += m + 1
    for (a, Da, pa), (b, Db, pb) in zip(blocks[:-1], blocks[1:]):
        last, start = a.stop - 1, b.start
        A[[last, start], :] = 0
        B[[last, start], :] = 0
        A[last, last], A[last, start] = 1, -1
        A[start, a], A[start, b] = Da[-1] / pa, -Db[0] / pb
    for edge in (0, size - 1):
        A[edge], B[edge] = 0, 0
        A[edge, edge] = 1
    shift = target**2
    mu = np.linalg.eigvals(np.linalg.solve(A - shift * B, B))
    return cmath.sqrt(shift + 1 / mu[np.argmax(abs(mu))])


def zero_count(pol, box):
    corners = [1.5 - 0.05j, 3.4 - 0.05j, 3.4 + 0.05j, 1.5 + 0.05j,
               1.5 - 0.05j]
    path = np.concatenate([np.linspace(a, b, 800)
                           for a, b in zip(corners[:-1], corners[1:])])
    phase = np.unwrap([cmath.phase(mismatch(complex(N), pol, box)[0])
                       for N in path])
    return (phase[-1] - phase[0]) / (2 * math.pi)


# Analytic derivative against a central difference.
for pol in ("TE", "TM"):
    z, h = 2.3 + 0.01j, 1e-5
    numeric = (mismatch(z + h, pol, 1000.0)[0]
               - mismatch(z - h, pol, 1000.0)[0]) / (2 * h)
    assert abs(numeric / mismatch(z, pol, 1000.0)[1] - 1) < 1e-6

bound = {pol: bound_index(pol) for pol in ("TE", "TM")}
print(f"wavelength {WAVELENGTH:.0f} nm; film {FILM:.0f} nm")
print(f"indices: silicon {N_SI:.2f}, oxide {N_OX:.2f}")
for pol in ("TE", "TM"):
    print(f"{pol} bound index in unlimited oxide: {bound[pol]:.6f}")

# Complex index from the independent eigenproblem, and number of zeros.
for pol, box in (("TE", 500.0), ("TM", 500.0), ("TM", 1000.0)):
    root, _ = newton(complex(bound[pol]), pol, box)
    other = rotated_coordinate_index(pol, box, bound[pol])
    assert abs(other - root) < 1e-8
    assert abs(other.imag / root.imag - 1) < 1e-3
    print(f"{pol} oxide {box:.0f} nm: Im N Newton {root.imag:.5e}, "
          f"eigenproblem {other.imag:.5e}")
for pol in ("TE", "TM"):
    count = zero_count(pol, 1000.0)
    assert abs(count - 1) < 1e-6
    print(f"{pol} zeros in search rectangle, oxide 1000 nm: {count:.0f}")

# Main example: TM, 1000 nm oxide.
BOX = 1000.0
main, steps = newton(complex(bound["TM"] + 0.05), "TM", BOX)
for a, b in zip(steps[:-1], steps[1:]):
    assert b < 50 * a * a + 1e-13
alpha = 2 * K0 * main.imag
ks = K0 * cmath.sqrt(N_SI**2 - main * main)
assert main.imag > 0 and ks.real > 0 and ks.imag < 0
print(f"Newton start, TM oxide 1000 nm: {bound['TM'] + 0.05:.6f}")
print("Newton step sizes: " + ", ".join(f"{v:.1e}" for v in steps))
print(f"TM root: Re N {main.real:.8f}, Im N {main.imag:.6e}")
print(f"TM attenuation: {alpha * 1e7:.5f} 1/cm = {alpha * DB_CM:.5f} dB/cm")
print(f"substrate k_s: {ks.real:.6e} {ks.imag:+.3e} i 1/nm")

# Power balance at three planes.
WAFER = 725e3
for pol in ("TE", "TM"):
    root, _ = newton(complex(bound[pol]), pol, BOX)
    balance = power_balance(root, pol, BOX, WAFER)
    for value in balance[:3]:
        assert abs(value / (2 * K0 * root.imag) - 1) < 1e-5
print("TM flux/power, cut at film bottom, oxide bottom, 725 um deep:")
print("  " + ", ".join(f"{v * DB_CM:.5f}" for v in balance[:3]) + " dB/cm")
print(f"TM power above deep cut / above oxide bottom: {balance[3]:.5f}")

# Wrong branches: conjugate root, and endless alternation.
incoming, _ = newton(complex(bound["TM"]), "TM", BOX, branch="incoming")
assert abs(incoming - main.conjugate()) < 1e-12
print(f"incoming branch: Im N {incoming.imag:.6e}")
N, imag_parts = complex(bound["TM"]), []
for _ in range(12):
    F, dF = mismatch(N, "TM", BOX, branch="decaying")
    N -= F / dF
    imag_parts.append(N.imag)
assert all(a * b < 0 for a, b in zip(imag_parts[:-1], imag_parts[1:]))
print("decaying branch, last Im N: "
      + ", ".join(f"{v:.3e}" for v in imag_parts[-4:]))

# Thick-oxide formula: its relative error must shrink with oxide thickness.
errors = []
for box in (500.0, 1000.0):
    root, _ = newton(complex(bound["TM"]), "TM", box)
    errors.append(abs(thick_oxide_loss(bound["TM"], "TM", box)
                      / (2 * K0 * root.imag) - 1))
root_te, _ = newton(complex(bound["TE"]), "TE", BOX)
assert abs(thick_oxide_loss(bound["TE"], "TE", BOX)
           / (2 * K0 * root_te.imag) - 1) < 1e-4
assert errors[1] < 1e-3 and errors[1] < errors[0] / 30
print(f"thick-oxide formula, TM oxide 1000 nm: "
      f"{thick_oxide_loss(bound['TM'], 'TM', BOX) * DB_CM:.5f} dB/cm")
print(f"its relative error at 500, 1000 nm: {errors[0]:.2e}, {errors[1]:.2e}")
decay = K0 * math.sqrt(bound["TM"]**2 - N_OX**2)
goal = 0.01 / DB_CM
needed = BOX + math.log(thick_oxide_loss(bound["TM"], "TM", BOX)
                        / goal) / (2 * decay)
root, _ = newton(complex(bound["TM"]), "TM", needed)
assert abs(2 * K0 * root.imag / goal - 1) < 1e-3
print(f"TM oxide decay constant: {decay:.6f} 1/nm")
print(f"oxide for TM leakage 0.01 dB/cm: {needed:.1f} nm")

# Stable flux ratio against 60-digit Newton.
mpmath.mp.dps = 60
for pol in ("TE", "TM"):
    for box in (1000.0, 2000.0, 3000.0):
        root, _ = newton(complex(bound[pol]), pol, box)
        precise, _ = newton(mpmath.mpc(root), pol, box, tol=1e-40,
                            lib=mpmath.mp)
        reference = float(2 * K0 * precise.imag)
        stable = power_balance(root, pol, box)[1]
        assert abs(stable / reference - 1) < 1e-6
        print(f"{pol} oxide {box:.0f} nm: flux ratio {stable * DB_CM:.4e}, "
              f"60-digit {reference * DB_CM:.4e} dB/cm")
        if pol == "TE" and box == 3000.0:
            raw = 2 * K0 * root.imag
            assert abs(raw / reference - 1) > 0.1
            print(f"  same case, double Newton: {raw * DB_CM:.3e} dB/cm")

# Neglected effects; material coefficients below are rough typical inputs.
HEATING, THERMO_OPTIC = 65.0, 1.8e-4
hot_index = N_SI + THERMO_OPTIC * HEATING
hot, _ = newton(main, "TM", BOX, n_film=hot_index, n_sub=hot_index)
print(f"TM at +{HEATING:.0f} K (dn/dT {THERMO_OPTIC:.1e} 1/K): "
      f"{2 * K0 * hot.imag * DB_CM:.4f} dB/cm")
thin, _ = newton(main, "TM", BOX, film=FILM - 5)
thick, _ = newton(main, "TM", BOX, film=FILM + 5)
print(f"TM film 215, 225 nm: {2 * K0 * thin.imag * DB_CM:.4f}, "
      f"{2 * K0 * thick.imag * DB_CM:.4f} dB/cm")
DOPING, CROSS_SECTION = 1e15, 6e-18      # 1/cm^3 and cm^2
absorption = DOPING * CROSS_SECTION * 1e-7
lossy, _ = newton(main, "TM", BOX, n_film=N_SI + 0.5j * absorption / K0)
print(f"film holes {DOPING:.0e} 1/cm3, {CROSS_SECTION:.0e} cm2: adds "
      f"{2 * K0 * (lossy.imag - main.imag) * DB_CM:.4f} dB/cm")
POWER, WIDTH, TPA = 0.010, 10e3, 0.7e-9  # W, nm, cm/W
intensity = POWER / (WIDTH * FILM * 1e-14)
print(f"two-photon loss, 10 mW, width 10 um, 0.7 cm/GW: "
      f"{TPA * intensity * 1e-7 * DB_CM:.2e} dB/cm")
print(f"relative path correction for width 10 um: "
      f"{0.5 * (math.pi / (WIDTH * K0 * main.real))**2:.2e}")
REFLECTION = 0.1                         # amplitude; 1 percent in power
ratios = []
for angle in np.linspace(0, 2 * math.pi, 72, endpoint=False):
    changed, _ = newton(main, "TM", BOX,
                        back=REFLECTION * cmath.exp(1j * angle))
    ratios.append(changed.imag / main.imag)
edge = (1 + REFLECTION) / (1 - REFLECTION)
assert abs(max(ratios) / edge - 1) < 5e-3
assert abs(min(ratios) * edge - 1) < 5e-3
print(f"1% back reflection: TM loss times {min(ratios):.3f} "
      f"to {max(ratios):.3f}")
print(f"return distance along guide, wafer 725 um: "
      f"{2 * WAFER * K0 * main.real / ks.real * 1e-6:.3f} mm")

# Radiation kernel for roughness: two coherent line sources in oxide.
k_ox, beta_te = K0 * N_OX, K0 * bound["TE"]
spacing, radius = 200.0, 800.0
amplitudes = (1.0, cmath.exp(1j * beta_te * spacing))
ring = 2 * math.pi * np.arange(500) / 500
wave, radial = 0, 0
for position, amplitude in zip((0.0, spacing), amplitudes):
    dz, dx = radius * np.cos(ring) - position, radius * np.sin(ring)
    r = np.hypot(dz, dx)
    toward = (dz * np.cos(ring) + dx * np.sin(ring)) / r
    wave = wave + 0.25j * amplitude * hankel1(0, k_ox * r)
    radial = radial - 0.25j * amplitude * k_ox * hankel1(1, k_ox * r) * toward
ring_flux = 2 * math.pi * radius * np.mean((np.conj(wave) * radial).imag)
theta, theta_weight = NODES * math.pi / 2, WEIGHTS * math.pi / 2
spectrum = abs(1 + np.exp(1j * (beta_te - k_ox * np.sin(theta)) * spacing))**2
assert abs(np.sum(theta_weight * spectrum) / (4 * math.pi)
           / ring_flux - 1) < 1e-8
RMS, CORRELATION = 0.2, 50.0             # nm, exponential correlation
mismatch_k = beta_te - k_ox * np.sin(theta)
rough_power = 2 * RMS**2 * CORRELATION / (1 + (mismatch_k * CORRELATION)**2)
contrast = N_SI**2 - N_OX**2
surface = (N_SI**2 - bound["TE"]**2) / contrast
te_decay = K0 * math.sqrt(bound["TE"]**2 - N_OX**2)
scatter = (2 * K0**4 * contrast**2 * surface
           / (4 * math.pi * beta_te * (FILM / 2 + 1 / te_decay))
           * np.sum(theta_weight * rough_power))
print(f"TE roughness, two faces, rms {RMS} nm, length {CORRELATION:.0f} nm: "
      f"{scatter * DB_CM:.2f} dB/cm")
print("tests ok")
```

It prints:

```
wavelength 1550 nm; film 220 nm
indices: silicon 3.48, oxide 1.44
TE bound index in unlimited oxide: 2.851356
TM bound index in unlimited oxide: 2.052731
TE oxide 500 nm: Im N Newton 1.82687e-05, eigenproblem 1.82687e-05
TM oxide 500 nm: Im N Newton 6.75218e-04, eigenproblem 6.75218e-04
TM oxide 1000 nm: Im N Newton 1.81033e-06, eigenproblem 1.81033e-06
TE zeros in search rectangle, oxide 1000 nm: 1
TM zeros in search rectangle, oxide 1000 nm: 1
Newton start, TM oxide 1000 nm: 2.102731
Newton step sizes: 3.7e-02, 1.2e-02, 1.1e-03, 8.8e-06, 5.5e-10, 2.1e-16
TM root: Re N 2.05273387, Im N 1.810328e-06
TM attenuation: 0.14677 1/cm = 0.63741 dB/cm
substrate k_s: 1.139123e-02 -5.361e-09 i 1/nm
TM flux/power, cut at film bottom, oxide bottom, 725 um deep:
  0.63741, 0.63741, 0.63741 dB/cm
TM power above deep cut / above oxide bottom: 1.00780
incoming branch: Im N -1.810328e-06
decaying branch, last Im N: -1.810e-06, 1.810e-06, -1.810e-06, 1.810e-06
thick-oxide formula, TM oxide 1000 nm: 0.63744 dB/cm
its relative error at 500, 1000 nm: 8.71e-03, 5.10e-05
TM oxide decay constant: 0.005930 1/nm
oxide for TM leakage 0.01 dB/cm: 1350.3 nm
TE oxide 1000 nm: flux ratio 2.9908e-04, 60-digit 2.9908e-04 dB/cm
TE oxide 2000 nm: flux ratio 6.4653e-13, 60-digit 6.4653e-13 dB/cm
TE oxide 3000 nm: flux ratio 1.3977e-21, 60-digit 1.3977e-21 dB/cm
  same case, double Newton: -1.473e-12 dB/cm
TM oxide 1000 nm: flux ratio 6.3741e-01, 60-digit 6.3741e-01 dB/cm
TM oxide 2000 nm: flux ratio 4.5038e-06, 60-digit 4.5038e-06 dB/cm
TM oxide 3000 nm: flux ratio 3.1821e-11, 60-digit 3.1821e-11 dB/cm
TM at +65 K (dn/dT 1.8e-04 1/K): 0.5713 dB/cm
TM film 215, 225 nm: 1.0898, 0.3730 dB/cm
film holes 1e+15 1/cm3, 6e-18 cm2: adds 0.0194 dB/cm
two-photon loss, 10 mW, width 10 um, 0.7 cm/GW: 1.38e-03 dB/cm
relative path correction for width 10 um: 7.13e-04
1% back reflection: TM loss times 0.818 to 1.222
return distance along guide, wafer 725 um: 1.059 mm
TE roughness, two faces, rms 0.2 nm, length 50 nm: 0.29 dB/cm
tests ok
```
